# Which Γ-centred grids contain the special points of the first zone: verification in Python

```python
# Result under test. Gamma-centred grid k = sum_i (n_i/N_i) b_i, b_i primitive reciprocal
# vectors, f_i = k.a_i/2pi. A point lies on the N-grid iff m divides N, m = lcm of the
# denominators of f. Claims: hexagonal K m=3, M m=2; fcc X,L m=2, W m=4, K,U m=8.
# Independent road: the zone is built from half-spaces k.G <= G^2/2, special points are its
# vertices, face centres, edge midpoints; membership is Cartesian distance to explicit grids.
# Models (Hartree, bohr): honeycomb with site energies +-delta and hopping t;
# fcc s band with first/second neighbour hoppings t1, t2.
import itertools, math
from fractions import Fraction
import numpy as np
from scipy.spatial import cKDTree
from scipy.optimize import minimize
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
pi, s3 = np.pi, np.sqrt(3.0)
a_h, c_h, a_f = 5.0, 8.0, 8.0
A_h = np.array([[a_h, 0, 0], [-a_h/2, s3*a_h/2, 0], [0, 0, c_h]])
A_f = a_f/2*np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
recip = lambda A: 2*pi*np.linalg.inv(A).T
B_h, B_f = recip(A_h), recip(A_f)

def combos(r):
    return np.array([n for n in itertools.product(range(-r, r+1), repeat=3) if any(n)], float)

def zone(B):
    near, far = combos(1) @ B, combos(2) @ B
    verts = []
    for trio in itertools.combinations(range(len(near)), 3):
        P = near[list(trio)]
        if abs(np.linalg.det(P)) < 1e-9:
            continue
        v = np.linalg.solve(P, (P**2).sum(1)/2)
        if np.all(far @ v <= (far**2).sum(1)/2 + 1e-9):
            if not any(np.linalg.norm(v-w) < 1e-8 for w in verts):
                verts.append(v)
    verts = np.array(verts)
    faces = [set(np.where(abs(verts @ G - G @ G/2) < 1e-9)[0]) for G in far]
    faces = [F for F in faces if len(F) >= 3]
    out = {'vertex': verts}
    for F in faces:
        out.setdefault('face%d' % len(F), []).append(verts[list(F)].mean(0))
    for F1, F2 in itertools.combinations(faces, 2):
        if len(F1 & F2) == 2:
            key = 'edge%d%d' % tuple(sorted((len(F1), len(F2))))
            out.setdefault(key, []).append(verts[list(F1 & F2)].mean(0))
    return {k: np.array(v) for k, v in out.items()}

z = zone(B_f)
fcc = dict(X=z['face4'], L=z['face6'], W=z['vertex'], K=z['edge66'], U=z['edge46'])
z = zone(B_h)
hexa = dict(M=z['face4'], K=z['edge44'], A=z['face6'], H=z['vertex'], L=z['edge46'])
assert [len(v) for v in fcc.values()] == [6, 8, 24, 12, 24]
assert [len(v) for v in hexa.values()] == [6, 6, 2, 12, 12]

def fractions(k, A):
    f = A @ k/(2*pi)
    fr = [Fraction(float(x)).limit_denominator(100) for x in f]
    assert np.allclose([float(x) for x in fr], f, atol=1e-10)
    return fr
order = lambda k, A: math.lcm(*[x.denominator for x in fractions(k, A)])
classes = lambda pts, A: {tuple(x % 1 for x in fractions(k, A)) for k in pts}

def mesh(axes, B):
    return np.stack(np.meshgrid(*axes, indexing='ij'), -1).reshape(-1, 3) @ B
gamma_axis = lambda N, reach=1: np.arange(-reach*N, reach*N+1)/N
def mp_axis(N):
    u = (2*np.arange(1, N+1) - N - 1)/(2*N)
    return np.concatenate([u-1, u, u+1])
def present(axes, B, sets):
    tree = cKDTree(mesh(axes, B))
    res = {}
    for name, pts in sets.items():
        d = tree.query(pts)[0]
        assert np.all((d < 1e-9) | (d > 1e-4))
        res[name] = d < 1e-9
    return res

def point_group(B):
    g = B @ B.T
    S = np.array(list(itertools.product((-1, 0, 1), repeat=9)), float).reshape(-1, 3, 3)
    ok = abs(S @ g @ S.transpose(0, 2, 1) - g).max((1, 2)) < 1e-9
    return S[ok]
def little(k, A, ops):
    f = A @ k/(2*pi)
    d = f @ ops - f
    sub = ops[abs(d - np.round(d)).max(1) < 1e-9]
    return len(sub), int(round(np.trace(sub.mean(0))))
ops_f, ops_h = point_group(B_f), point_group(B_h)
assert (len(ops_f), len(ops_h)) == (48, 24)

rep_f = {n: 2*pi/a_f*np.array(v) for n, v in dict(X=(0, 1, 0), L=(.5, .5, .5), W=(.5, 1, 0),
         K=(.75, .75, 0), U=(.25, 1, .25)).items()}
rep_h = {n: 2*pi/a_h*np.array(v) for n, v in dict(M=(.5, .5/s3, 0), K=(1/3, 1/s3, 0)).items()}
claim_f, claim_h = dict(X=2, L=2, W=4, K=8, U=8), dict(M=2, K=3)
group_f = dict(X=(16, 0), L=(12, 0), W=(8, 0), K=(4, 1), U=(4, 1))
group_h = dict(M=(8, 0), K=(12, 0))
print(f"hexagonal a = {a_h} bohr, c = {c_h} bohr; fcc a = {a_f} bohr")
print(f"point group orders: fcc {len(ops_f)}, hexagonal {len(ops_h)}")
for lab, rep, sets, A, ops, claim, grp in (('hex', rep_h, hexa, A_h, ops_h, claim_h, group_h),
                                           ('fcc', rep_f, fcc, A_f, ops_f, claim_f, group_f)):
    for n, k in rep.items():
        assert np.linalg.norm(sets[n] - k, axis=1).min() < 1e-9
        assert all(order(p, A) == claim[n] for p in sets[n])
        size, dim = little(k, A, ops)
        star = len(classes(sets[n], A))
        assert (size, dim) == grp[n] and star*size == len(ops)
        print(f"{lab} {n}: f=({','.join(map(str, fractions(k, A)))}) m={order(k, A)} "
              f"|k|={np.linalg.norm(k):.4f}/bohr little={size} star={star} inv.dim={dim}")
assert classes(fcc['K'], A_f) == classes(fcc['U'], A_f)
sigma = little(0.3137*rep_f['K'], A_f, ops_f)
assert sigma == little(rep_f['K'], A_f, ops_f)
print(f"fcc generic Sigma point: little={sigma[0]} inv.dim={sigma[1]}")

# Gamma-centred grids, primitive cells
found_f, found_h = {n: [] for n in fcc}, {n: [] for n in claim_h}
for N in range(1, 25):
    for n, on in present([gamma_axis(N)]*3, B_f, fcc).items():
        assert on.all() == on.any() == (N % claim_f[n] == 0)
        if on.all():
            found_f[n].append(N)
    for Nz in range(1, 5):
        r = present([gamma_axis(N), gamma_axis(N), gamma_axis(Nz)], B_h, hexa)
        ez = Nz % 2 == 0
        want = dict(M=N % 2 == 0, K=N % 3 == 0, A=ez, H=ez and N % 3 == 0, L=ez and N % 2 == 0)
        assert all(r[n].all() == r[n].any() == want[n] for n in hexa)
        if Nz == 1:
            for n in found_h:
                if r[n].all():
                    found_h[n].append(N)
for lab, d in (('hex', found_h), ('fcc', found_f)):
    for n, v in d.items():
        print(f"{lab} {n} found for N<=24: {v}")
# another primitive basis
B_alt = np.array([[1, 1, 0], [0, 1, 0], [0, 1, 1]]) @ B_f
for N in range(1, 13):
    for n, on in present([gamma_axis(N, 2)]*3, B_alt, fcc).items():
        assert on.all() == on.any() == (N % claim_f[n] == 0)
# unequal in-plane hexagonal grids
for N1, N2 in itertools.product(range(1, 13), repeat=2):
    r = present([gamma_axis(N1), gamma_axis(N2), np.zeros(1)], B_h, hexa)
    assert r['K'].any() == r['K'].all() == (N1 % 3 == 0 and N2 % 3 == 0)
    evens = (N1 % 2 == 0) + (N2 % 2 == 0)
    assert len(classes(hexa['M'][r['M']], A_h)) == (0, 1, 3)[evens]
# conventional cubic cell
claim_c, first_c = dict(X=1, L=2, W=2, K=4, U=4), {}
for N in range(1, 17):
    for n, on in present([gamma_axis(N)]*3, recip(a_f*np.eye(3)), fcc).items():
        assert on.all() == on.any() == (N % claim_c[n] == 0)
        if on.all():
            first_c.setdefault(n, N)
print(f"cubic-cell grid, smallest N holding each point: {first_c}")
# original Monkhorst-Pack set
mp_f, mp_K, mp_M = [], [], []
for N in range(1, 17):
    if any(on.any() for on in present([mp_axis(N)]*3, B_f, fcc).values()):
        mp_f.append(N)
    r = present([mp_axis(N), mp_axis(N), mp_axis(1)], B_h, hexa)
    if r['K'].any():
        mp_K.append(N)
    if r['M'].any():
        mp_M.append(N)
assert mp_f == [] and mp_M == [] and mp_K == [N for N in range(1, 17) if N % 6 == 3]
print(f"original MP, N<=16: any fcc point {mp_f}, hex M {mp_M}, hex K {mp_K}")

# honeycomb gap on the grid
delta, t = 0.1, 0.1
cand = (2*A_h[0] + A_h[1])/3 + np.vstack([np.zeros(3), combos(2)]) @ A_h
dist = np.linalg.norm(cand, axis=1)
bonds = cand[dist < dist.min() + 1e-9]
assert len(bonds) == 3
def gaps(k):
    H = np.zeros((len(k), 2, 2), complex)
    H[:, 0, 0], H[:, 1, 1] = delta, -delta
    H[:, 0, 1] = -t*np.exp(1j*k @ bonds.T).sum(1)
    H[:, 1, 0] = H[:, 0, 1].conj()
    e = np.linalg.eigvalsh(H)
    return e[:, 1] - e[:, 0]
plane = lambda N: mesh([gamma_axis(N), gamma_axis(N), np.zeros(1)], B_h)
print(f"honeycomb: delta = {delta} Ha, t = {t} Ha")
gK, gM = gaps(np.array([rep_h['K'], rep_h['M']]))
print(f"gap at K = {gK:.5f} Ha = {gK*EV:.3f} eV; gap at M = {gM:.5f} Ha")
for N in range(1, 37):
    k = plane(N)
    g, dK = gaps(k).min(), np.linalg.norm(k - rep_h['K'], axis=1).min()
    fabs = abs(1 + 2*np.cos(2*pi*round(N/3)/N))
    assert abs(g - 2*np.sqrt(delta**2 + (t*fabs)**2)) < 1e-12
    assert (abs(g - 2*delta) < 1e-12) == (N % 3 == 0)
    assert abs(dK - (0 if N % 3 == 0 else 4*pi/(3*a_h*N))) < 1e-12
    if 3 <= N <= 12:
        print(f"hex N={N}: dist to K {dK:.4f}/bohr |f|={fabs:.4f} "
              f"gap {g:.5f} Ha = {g*EV:.3f} eV")
for N in (100, 101):
    fabs = np.sqrt((gaps(plane(N)).min()/2)**2 - delta**2)/t
    assert abs(fabs*s3*N/(2*pi) - 1) < 1/N
    print(f"hex N={N}: |f|min={fabs:.5f}, 2pi/(sqrt3 N)={2*pi/(s3*N):.5f}")

# fcc band maximum on the grid
t1, t2 = 0.1, 0.01
R = combos(2) @ A_f
ln = np.linalg.norm(R, axis=1)
R1, R2 = R[abs(ln - a_f/np.sqrt(2)) < 1e-9], R[abs(ln - a_f) < 1e-9]
assert (len(R1), len(R2)) == (12, 6)
band = lambda k: -t1*np.cos(k @ R1.T).sum(-1) - t2*np.cos(k @ R2.T).sum(-1)
rng = np.random.default_rng(1)
kr = rng.uniform(-1, 1, (200, 3))
c = np.cos(kr*a_f/2)
assert np.allclose(band(kr), -2*t1*c.sum(1)**2 + (2*t1-4*t2)*(c**2).sum(1) + 6*t2, atol=1e-12)
best = min((minimize(lambda k: -band(k), x, method='BFGS', options={'gtol': 1e-7})
            for x in kr[:30]), key=lambda r: r.fun)
top = 4*t1 - 2*t2
assert abs(-best.fun - top) < 1e-9
d = (best.x - fcc['W']) @ A_f.T/(2*pi)
assert abs(d - np.round(d)).max(1).min() < 1e-4
assert abs(band(rep_f['X']) - (4*t1 - 6*t2)) < 1e-12
h = 1e-5
grad = lambda k: np.array([(band(k + h*e) - band(k - h*e))/(2*h) for e in np.eye(3)])
assert all(abs(grad(rep_f[n])).max() < 1e-8 for n in 'XLW')
th = 3*pi/4
slope = a_f/(2*np.sqrt(2))*8*(t1*np.sin(th)*(1 + np.cos(th)) + t2*np.sin(2*th))
assert np.allclose(grad(rep_f['K']), slope*np.array([1, 1, 0])/np.sqrt(2), atol=1e-7)
assert abs(slope) > 0.1
print(f"fcc band: t1 = {t1} Ha, t2 = {t2} Ha")
print("E (Ha): " + ", ".join(f"{n} {band(rep_f[n]):.5f}" for n in 'XLWKU'))
print(f"optimized band top = {-best.fun:.5f} Ha = {-best.fun*EV:.3f} eV")
print(f"slope at K along (1,1,0) = {slope:.5f} Ha bohr")
for N in range(1, 25):
    e = band(mesh([np.arange(N)/N]*3, B_f)).max()
    assert e < top + 1e-12 and (abs(e - top) < 1e-12) == (N % 4 == 0)
    if 2 <= N <= 12:
        miss = abs(top - e)
        print(f"fcc N={N}: grid top {e:.5f} Ha, shortfall {miss:.5f} Ha = {miss*EV:.3f} eV")
print("all tests passed")
```

It prints:

```
hexagonal a = 5.0 bohr, c = 8.0 bohr; fcc a = 8.0 bohr
point group orders: fcc 48, hexagonal 24
hex M: f=(1/2,0,0) m=2 |k|=0.7255/bohr little=8 star=3 inv.dim=0
hex K: f=(1/3,1/3,0) m=3 |k|=0.8378/bohr little=12 star=2 inv.dim=0
fcc X: f=(1/2,0,1/2) m=2 |k|=0.7854/bohr little=16 star=3 inv.dim=0
fcc L: f=(1/2,1/2,1/2) m=2 |k|=0.6802/bohr little=12 star=4 inv.dim=0
fcc W: f=(1/2,1/4,3/4) m=4 |k|=0.8781/bohr little=8 star=6 inv.dim=0
fcc K: f=(3/8,3/8,3/4) m=8 |k|=0.8330/bohr little=4 star=12 inv.dim=1
fcc U: f=(5/8,1/4,5/8) m=8 |k|=0.8330/bohr little=4 star=12 inv.dim=1
fcc generic Sigma point: little=4 inv.dim=1
hex M found for N<=24: [2, 4, 6, 8, 10, 12, 14, 16, 18, 20, 22, 24]
hex K found for N<=24: [3, 6, 9, 12, 15, 18, 21, 24]
fcc X found for N<=24: [2, 4, 6, 8, 10, 12, 14, 16, 18, 20, 22, 24]
fcc L found for N<=24: [2, 4, 6, 8, 10, 12, 14, 16, 18, 20, 22, 24]
fcc W found for N<=24: [4, 8, 12, 16, 20, 24]
fcc K found for N<=24: [8, 16, 24]
fcc U found for N<=24: [8, 16, 24]
cubic-cell grid, smallest N holding each point: {'X': 1, 'L': 2, 'W': 2, 'K': 4, 'U': 4}
original MP, N<=16: any fcc point [], hex M [], hex K [3, 9, 15]
honeycomb: delta = 0.1 Ha, t = 0.1 Ha
gap at K = 0.20000 Ha = 5.442 eV; gap at M = 0.28284 Ha
hex N=3: dist to K 0.0000/bohr |f|=0.0000 gap 0.20000 Ha = 5.442 eV
hex N=4: dist to K 0.2094/bohr |f|=1.0000 gap 0.28284 Ha = 7.697 eV
hex N=5: dist to K 0.1676/bohr |f|=0.6180 gap 0.23511 Ha = 6.398 eV
hex N=6: dist to K 0.0000/bohr |f|=0.0000 gap 0.20000 Ha = 5.442 eV
hex N=7: dist to K 0.1197/bohr |f|=0.5550 gap 0.22873 Ha = 6.224 eV
hex N=8: dist to K 0.1047/bohr |f|=0.4142 gap 0.21648 Ha = 5.891 eV
hex N=9: dist to K 0.0000/bohr |f|=0.0000 gap 0.20000 Ha = 5.442 eV
hex N=10: dist to K 0.0838/bohr |f|=0.3820 gap 0.21409 Ha = 5.826 eV
hex N=11: dist to K 0.0762/bohr |f|=0.3097 gap 0.20937 Ha = 5.697 eV
hex N=12: dist to K 0.0000/bohr |f|=0.0000 gap 0.20000 Ha = 5.442 eV
hex N=100: |f|min=0.03649, 2pi/(sqrt3 N)=0.03628
hex N=101: |f|min=0.03570, 2pi/(sqrt3 N)=0.03592
fcc band: t1 = 0.1 Ha, t2 = 0.01 Ha
E (Ha): X 0.34000, L 0.06000, W 0.38000, K 0.34569, U 0.34569
optimized band top = 0.38000 Ha = 10.340 eV
slope at K along (1,1,0) = 0.24235 Ha bohr
fcc N=2: grid top 0.34000 Ha, shortfall 0.04000 Ha = 1.088 eV
fcc N=3: grid top 0.30000 Ha, shortfall 0.08000 Ha = 2.177 eV
fcc N=4: grid top 0.38000 Ha, shortfall 0.00000 Ha = 0.000 eV
fcc N=5: grid top 0.35305 Ha, shortfall 0.02695 Ha = 0.733 eV
fcc N=6: grid top 0.37000 Ha, shortfall 0.01000 Ha = 0.272 eV
fcc N=7: grid top 0.35475 Ha, shortfall 0.02525 Ha = 0.687 eV
fcc N=8: grid top 0.38000 Ha, shortfall 0.00000 Ha = 0.000 eV
fcc N=9: grid top 0.36262 Ha, shortfall 0.01738 Ha = 0.473 eV
fcc N=10: grid top 0.37618 Ha, shortfall 0.00382 Ha = 0.104 eV
fcc N=11: grid top 0.36847 Ha, shortfall 0.01153 Ha = 0.314 eV
fcc N=12: grid top 0.38000 Ha, shortfall 0.00000 Ha = 0.000 eV
all tests passed
```
